# Why vibrational emission changes sign in atomic contacts at half transmission

## What the calculation must include

Suppose the elastic transmission of an atomic contact is known and the effect of one vibration on its current is wanted. A tempting shortcut keeps the elastic current fixed and adds the current of electrons that emit a vibrational quantum. In a poorly transmitting contact this gives the right sign. In a transparent one it gives the wrong sign, because the order that opens the emission channel also changes the elastic current by a comparable amount. Both must be calculated.

For one channel with equal couplings to its two leads, the differential conductance changes at the emission threshold by

$$\Delta G=\frac{2e^2}{h}\,\gamma T^2(1-2T),\qquad \gamma=\frac{4M^2}{\Gamma^2}. \tag{1}$$

Here $T$ is the transmission at the Fermi energy, $M$ the electron–vibration coupling energy and $\Gamma$ the total level width. The step is upward for $T<1/2$ and downward for $T>1/2$. This holds to order $M^2$, for a vibrational quantum much smaller than $\Gamma$, cold electrons and a mode kept cold by its surroundings. A mode that is already excited follows another law, derived below.

## Model and current

A level at energy $\varepsilon_0$, measured from the Fermi energy, carries two spins. It couples with width $\Gamma/2$ to each lead, and to a mode of quantum $\Omega=\hbar\omega$ through $Mx\,d^\dagger d$ for each spin, with $x=b+b^\dagger$. The chemical potentials are $\pm U/2$, with $U=eV>0$ and the left lead higher. I take $\Omega,U\ll\Gamma$ and, at first, zero temperature. In the derivation $\hbar=1$.

Unfold each lead into a line on which electrons move one way with unit speed, arriving as $a_\alpha$ and leaving as $a_\alpha^{\rm out}$. Constant speed and coupling are the wide-band assumption. The field equation at the contact is $i(\partial_t+\partial_s)\psi_\alpha=\sqrt{\Gamma/2}\,\delta(s)d$. Integrating across $s=0$ gives

$$a_\alpha^{\rm out}=a_\alpha-i\sqrt{\Gamma/2}\,d .$$

The level sees the mean of the two sides, $a_\alpha-\tfrac i2\sqrt{\Gamma/2}\,d$. Summing both leads gives

$$i\dot d=(\varepsilon_0-i\Gamma/2)d+\sqrt{\Gamma/2}\,(a_L+a_R)+Mxd .$$

Define $e=(a_L+a_R)/\sqrt2$ and $o=(a_L-a_R)/\sqrt2$. Only $e$ drives the level:

$$d=G_0\left[\sqrt\Gamma\,e+M(xd)\right],\qquad G_0(E)=\frac1{E-\varepsilon_0+i\Gamma/2}. \tag{2}$$

Hence $o^{\rm out}=o$ and $e^{\rm out}=e-i\sqrt\Gamma\,d$. In a steady state the currents at the two leads are equal and opposite. The particle current per spin is therefore half the change in $a_L^\dagger a_L-a_R^\dagger a_R=e^\dagger o+o^\dagger e$:

$$J=\mathrm{Re}\langle o^\dagger(e-e^{\rm out})\rangle=-\sqrt\Gamma\,\mathrm{Im}\langle o^\dagger d\rangle .$$

The incoming fields have Fermi occupations $f_L,f_R$, so $o$ and $e$ are correlated with weight $(f_L-f_R)/2$. Let $G$ be the full response of $d$ to this drive. With two spins and $\hbar$ restored,

$$I=\frac{2e}{h}\int dE\,(f_L-f_R)\frac\Gamma4\left[-2\,\mathrm{Im}\,G(E)\right]. \tag{3}$$

Without the mode, $A=-2\,\mathrm{Im}\,G_0=\Gamma|G_0|^2$. The integrand factor is then $\Gamma^2|G_0|^2/4$, which at the Fermi energy is

$$T=\frac{\Gamma^2/4}{\varepsilon_0^2+\Gamma^2/4}.$$

## The correction of order $M^2$

Let $g(t)$ be the time-domain form of $G_0$, and let subscripts 0 and 1 on $d$ and $x$ mark orders in $M$. Iterating (2) gives

$$d_2(t)=M\int dt_1\,g(t-t_1)\left[x_0(t_1)d_1(t_1)+x_1(t_1)d_0(t_1)\right].$$

The first term contains $d_1(t_1)=M\int dt_2\,g(t_1-t_2)x_0(t_2)d_0(t_2)$. For a cold mode $\langle x_0(t_1)x_0(t_2)\rangle=e^{-i\Omega(t_1-t_2)}$. This factor lowers the energy argument by $\Omega$, so the term contributes $M^2G_0(E-\Omega)$ to the self-energy $\Sigma$, defined by $\delta G=G_0^2\Sigma$.

The second term is the recoil of the mode. From $i\dot b=\Omega b+M\sum d^\dagger d$, summed over spin,

$$x_1(t_1)=-2M\int_{-\infty}^{t_1}dt_2\,\sin[\Omega(t_1-t_2)]\sum d_0^\dagger(t_2)d_0(t_2).$$

Wick's theorem gives two pairings with $o^\dagger$. One contains the mean level occupation. It is a static energy shift, which is absorbed in $\varepsilon_0$. The other exists for equal spins and is $-\langle o^\dagger d_0(t_2)\rangle\langle d_0^\dagger(t_2)d_0(t_1)\rangle$. With $n=(f_L+f_R)/2$ and $\tau=t_1-t_2$,

$$\langle d_0^\dagger(t_2)d_0(t_1)\rangle=\int\frac{dE'}{2\pi}A(E')n(E')e^{-iE'\tau}.$$

The two minus signs cancel. Writing $2\sin\Omega\tau=-i(e^{i\Omega\tau}-e^{-i\Omega\tau})$ and integrating over $\tau>0$ gives

$$\Sigma=M^2G_0(E-\Omega)+M^2\!\int\!\frac{dE'}{2\pi}A n\left[\frac1{E+\Omega-E'+i0}-\frac1{E-\Omega-E'+i0}\right]. \tag{4}$$

The integral expresses the presence of other electrons. Below threshold it blocks emission.

Because $\Omega,U\ll\Gamma$, $A$ may be taken constant near the Fermi energy. Using $\mathrm{Im}(y+i0)^{-1}=-\pi\delta(y)$,

$$-2\,\mathrm{Im}\,\Sigma=M^2A\left[1-n(E-\Omega)+n(E+\Omega)\right].$$

At zero temperature $n$ is 1 below $-U/2$, 1/2 inside the bias window and 0 above it. For $U>\Omega$, $1-n(E-\Omega)$ equals 1/2 over a length $U-\Omega$ of the window, and so does $n(E+\Omega)$. Together,

$$\int_{-U/2}^{U/2}(-2\,\mathrm{Im}\,\Sigma)\,dE=M^2A(U-\Omega)\theta(U-\Omega). \tag{5}$$

The real part must also be examined, since its logarithms could produce a threshold feature. A sea filled to $\mu$ contributes $\ln|(E-\mu-\Omega)/(E-\mu+\Omega)|$, an odd function of $E-\mu$. The two seas have equal weights and lie at $\pm U/2$, so their sum is odd in $E$ and integrates to zero over the window. What remains is the smooth term $M^2\,\mathrm{Re}\,G_0$.

At the Fermi energy $G_0=-(\varepsilon_0+i\Gamma/2)|G_0|^2$. Since $\varepsilon_0^2|G_0|^2=1-T$ and $\Gamma^2|G_0|^2/4=T$,

$$\mathrm{Re}\,G_0^2=|G_0|^2(1-2T),\qquad \mathrm{Im}\,G_0^2=\varepsilon_0\Gamma|G_0|^4 .$$

The part of $-2\,\mathrm{Im}(G_0^2\Sigma)$ with the threshold is $\mathrm{Re}(G_0^2)(-2\,\mathrm{Im}\,\Sigma)$. Inserting (5) in (3) and differentiating with respect to $V$ gives

$$\Delta G=\frac{2e^2}{h}\frac\Gamma4\,M^2A\,|G_0|^2(1-2T)
=\frac{2e^2}{h}\frac{\Gamma^2M^2|G_0|^4}{4}(1-2T).$$

With $|G_0|^2=4T/\Gamma^2$ this is (1). The smooth term gives, in units of $2e^2/h$,

$$-\frac\Gamma2\,\mathrm{Im}(G_0^2)\,M^2\mathrm{Re}\,G_0
=\frac{M^2\Gamma^2}{2}\varepsilon_0^2|G_0|^6=2\gamma T^2(1-T). \tag{6}$$

It is present on both sides of the threshold and makes no step.

## Why one half

At threshold an electron leaves a filled state that came from the left and enters an empty state that comes from the right, at an energy lower by $\Omega$. Left-incoming states at the lower energy are full. The original state would have delivered the electron to the right lead with probability $T$. The new state delivers it there by reflection, with probability $1-T$. One emission therefore changes the charge reaching the right lead by

$$(1-T)-T=1-2T$$

electrons. In a weak contact the electron was almost sure to be reflected to the left, and emission helps it across. In a transparent contact it was almost sure to cross, and emission puts it into a state that travels back.

The number of events follows from the golden rule. Left- and right-incoming states each supply half of $A$ at the level. The emission probability per spin and per interval $(U-\Omega)/h$ of attempts is $M^2(A/2)^2=\gamma T^2$, because $A=4T/\Gamma$. The product with $1-2T$ is (1). This counting ignores coherence between left- and right-incoming states. The full derivation includes it and gives the same step for equal couplings.

At fixed $M$ and $\Gamma$, $\Delta G$ grows as $\gamma T^2$ for small $T$ and tends to $-\gamma$ at $T=1$, in units of $2e^2/h$. Its largest positive value follows from $2T-6T^2=0$: it lies at $T=1/3$ and is $\gamma/27$. The largest upward step is thus 27 times smaller than the largest downward one. Small $T$ here means a level far from the Fermi energy. A contact made weak by shrinking $\Gamma$ eventually violates $\Omega\ll\Gamma$.

## An excited mode has another sign change

With mean occupation $N$, the mode correlation function is $(N+1)e^{-i\Omega\tau}+Ne^{i\Omega\tau}$. The added self-energy is $M^2N[G_0(E-\Omega)+G_0(E+\Omega)]\simeq2NM^2G_0$. Its imaginary part contributes $2N\gamma T^2(1-2T)$ and its real part, as in (6), $2N\cdot2\gamma T^2(1-T)$. The sum is

$$\delta G_N=\frac{2e^2}{h}\,2N\gamma T^2(3-4T). \tag{7}$$

This changes sign at $T=3/4$. Between 1/2 and 3/4, opening the emission channel lowers the conductance while existing vibration raises it. "Vibrational excitation" must therefore be specified before a sign is assigned.

The current can itself heat the mode. Count transitions between states from all pairs of leads, which have equal matrix elements. Above threshold, emission has energy range $U-\Omega$. Absorption has ranges $\Omega$ and $\Omega$ within the same lead's states and $U+\Omega$ from left to right, in total $U+3\Omega$. If electrons alone damp the mode,

$$(N+1)(U-\Omega)=N(U+3\Omega),\qquad N=\frac{U-\Omega}{4\Omega}.$$

The current from (7) is proportional to $2NU=U(U-\Omega)/(2\Omega)$, whose slope just above threshold is 1/2. The total step is then proportional to $(1-2T)+\tfrac12(3-4T)$ and vanishes at $T=5/8$.

Let the surroundings remove quanta at a rate $\eta_d$. The electronic damping rate is $\eta_e=8\gamma T^2\Omega/h$: two spins, each with a net absorption range $4\Omega$. The occupation is reduced by $s=\eta_e/(\eta_e+\eta_d)$, and the sign change satisfies

$$T=\frac{1+3s/2}{2+2s}. \tag{8}$$

## How large the effect is

Consider a single-atom neck in an AlN resistive-memory film, with round model values $\Gamma=2$ eV, $M=0.05$ eV and $\Omega=30$ meV. Then $\gamma=4(0.05)^2/2^2=0.0025$, and $2e^2/h=77.48$ µS. The level position is varied at fixed $\Gamma$ and $M$.

- **$T=0.20$:** the level lies at 2.0 eV and the elastic conductance is 15.5 µS. The step is $77.48\times0.0025\times0.04\times0.60$ µS $=+4.65$ nS, or +0.030% of the elastic value.
- **$T=0.50$:** the level lies at 1.0 eV. Emission occurs, with $\gamma T^2=6.25\times10^{-4}$, but the step is zero.
- **$T=0.60$:** the step is $-14.0$ nS, or $-0.030$%.
- **$T=0.95$:** the level lies at 0.23 eV. The step is $-157$ nS, or $-0.21$% of 73.6 µS.

To size the neglected energy dependence, the current from the self-energy (4) was integrated numerically with the full $G_0(E)$ and $A(E)$, leaving out the bias dependence of the mean-field shift of the level. The step was taken as the difference between the mean slopes over $0.4$–$0.8\,\Omega$ and $1.2$–$1.6\,\Omega$. At $T=0.95$ it is again $-157$ nS, and the sign change stays at 0.500. The mean-field shift, also of order $M^2$ but smooth at the threshold, would change these slope differences to $-156$ nS and 0.511.

Other smooth changes accumulate between zero bias and threshold. The energy dependence of the elastic transmission adds 1.5 nS at $T=0.20$, a third of the step there. At $T=0.50$ it adds 4.4 nS, and the mean-field shift caused by the changing level occupation adds another 0.7 nS. A step must be read against this sloping background, not against the zero-bias value.

A larger correction concerns the mode itself. A displacement $x$ moves the level by $Mx$ and changes its occupation by $-(A/\pi)Mx$, counting both spins. The resulting force lowers $\Omega^2$ by the fraction $2M^2A/(\pi\Omega)$, which is 10.6% at $T=1$. If $\Omega$ was calculated without this electronic response, the threshold is misplaced by about 5% at $T=1$ and by about half as much at $T=0.5$. A small $\gamma$ does not by itself make this correction small.

## What changes in a device

**Unequal couplings.** For widths $\Gamma_L,\Gamma_R$, weighting the two lead currents by the opposite widths eliminates $e^\dagger e$ and replaces $\Gamma/4$ in (3) by $\Gamma_L\Gamma_R/\Gamma$. The window integral (5) is unchanged. With $T_{\max}=4\Gamma_L\Gamma_R/\Gamma^2$, the relation $\mathrm{Re}\,G_0^2=|G_0|^2(1-2T/T_{\max})$ moves the sign change of this part to $T_{\max}/2$. The logarithms no longer cancel, however, and their contribution changes sign with $\varepsilon_0$ and with the direction of the bias. Reversing the bias therefore exchanges the values given next for levels above and below the Fermi energy. For $\Gamma_L=1.2$ eV and $\Gamma_R=0.8$ eV, $T_{\max}/2=0.48$. The same numerical slopes change sign at $T=0.469$ for a level above the Fermi energy and at 0.491 for one below. These values depend on the chosen voltage intervals, because at zero temperature the uncancelled logarithm makes the order-$M^2$ conductance diverge at the threshold, almost equally on both sides: at $T=0.48$ with the level above the Fermi energy it falls by about 7 nS per decade of $|U-\Omega|$. Intervals from 0.5% to 1% of $\Omega$ on either side of the threshold give 0.481 and 0.479, close to $T_{\max}/2$. The values also leave out the mean-field shift of the level. With unequal couplings that shift is linear in bias; included in the slopes over the wide intervals, it would move the two sign changes from 0.469 and 0.491 to 0.576 and 0.405. It is smooth at the threshold, so it must be removed as background before the sign of the step is read.

**Heating.** For an assumed outside damping rate of $10^{12}$ s$^{-1}$, the electronic rate at $T=0.5$ is $3.6\times10^{10}$ s$^{-1}$. Equation (8), solved with $\eta_e$ at the same $T$, puts the sign change at 0.509. Poorer contact with the film moves it towards 0.625.

**Temperature.** For $k_BT_{\rm e}\ll\Omega$, with $T_{\rm e}$ the electron temperature, the number of allowed emissions follows from

$$\int f_L(E)[1-f_R(E-\Omega)]dE=\frac{U-\Omega}{1-e^{-(U-\Omega)/k_BT_{\rm e}}}.$$

This uses $f(a)[1-f(b)]=[f(a)-f(b)]/(1-e^{a-b})$, with $a,b$ in units of $k_BT_{\rm e}$. The expression replaces the sharp onset in (5). Differentiated twice, it gives a peak in $d^2I/dV^2$ whose numerically found full width at half maximum is $5.44\,k_BT_{\rm e}/e$. That is 2.0 mV at 4.2 K. At 300 K the formula gives 141 mV, far more than the 30 mV threshold; its low-temperature condition has failed, and no separate step can be expected. There $N=0.456$, and at $T=0.60$ the mode occupation alone, through equation (7), adds +38 nS to the conductance, opposite in sign to the cold threshold step. The warm electrons reduce this vibrational change to about +30 nS, while thermal averaging of the elastic transmission adds about +36 nS of its own and the thermal mean-field shift of the level another +3 nS.

**The real neck.** These parameters are rough. Steps measured in gold atomic wires are of order one percent, so $M$ is on the weak side by that comparison; the step grows as $M^2$. A 30 meV mode lies within the range of AlN's acoustic vibrations, which makes decay into the film plausible, but the chosen rate is not a measured one. Across an assumed 0.5 nm neck, 30 mV gives 0.60 MV/cm, about 6% of a rough 10 MV/cm breakdown field. Tunnelling through the intact film away from the neck is negligible. For thickness $\ell$ and barrier decay constant $\kappa$, take the transmission at transverse wave number $k$ as $e^{-2\ell\sqrt{\kappa^2+k^2}}\simeq e^{-2\kappa\ell-\ell k^2/\kappa}$, with unit prefactor. Integrating over $d^2k/(2\pi)^2$ and multiplying by $2e^2/h$ gives the conductance per area $(e^2/h)(\kappa/2\pi\ell)e^{-2\kappa\ell}$. A 5 nm film, a 50 nm square cell, a 2 eV barrier and a mass of 0.4 electron masses give $2\times10^{-13}$ nS. Close to the neck this does not hold: where the conducting ends face each other across only 0.5 nm, the same formula gives roughly 0.6 µS per nm², or 0.7 µS per nm² if the square root is not expanded in $k$. One square nanometre of such a parallel path adds a smooth background larger than any of the steps listed above.

The assumption of one channel may also fail. If several channels do not mix and the mode stays cold, their order-$M^2$ steps add, each with its own $T_i$ and $\gamma_i$. Two channels with $T_i=1/2$ give no step, whereas one with $T=1$ gives the full downward step at the same total conductance. The shift of the sign change on the conductance axis therefore has no universal size. Charging of the level beyond the static shift is also left out.

In practice, calculate the elastic correction together with emission, and resolve the channels before applying the one-half rule. Test its sign at a few kelvin, where the threshold is separate. For operation at room temperature, calculate the change in electrical conductance at that temperature instead of carrying over the sign of the cold step.
